Lead Self-Energies by Decimation: Doubling the Layers at Every Step

**The result**

A lead is modelled as a half-infinite stack of identical layers, numbered 0, 1, 2, ... from the surface inwards. Its electrons obey a one-particle Hamiltonian with a block H₀₀ on each layer, a coupling H₀₁ from layer j to layer j+1 (row j, column j+1), and H₁₀ = H₀₁†. Layers are chosen thick enough that only neighbours couple, and the basis is orthonormal. With z = E + iη and η > 0, we want the surface block g of the Green's function (z − H)⁻¹.

Lopez Sancho decimation starts from ε_s = ε = H₀₀, α = H₀₁, β = H₁₀ and repeats, with b = (z − ε)⁻¹,

ε_s → ε_s + αbβ
ε → ε + αbβ + βbα
α → αbα
β → βbβ.

After n steps, (z − ε_s)⁻¹ is the surface Green's function of a slab of 2ⁿ layers. Plain iteration, which adds one layer at a time, reaches the same matrix at N = 2ⁿ layers.

The number of layers needed depends on the energy. Inside a band, away from its edges, a fixed accuracy requires N proportional to 1/η. Decimation covers them in about log₂N steps, so its step count grows as log₂(1/η). For the single-orbital chain solved below, N grows more slowly at a band edge and stays finite in a gap as η → 0. With several orbitals per layer, the slower growth at an edge requires that no other band be open at that energy. The finite count in a gap requires that E not coincide with a state bound to either end of the slab; at such a state a block of the Green's function grows as 1/η and N grows as ln(1/η).

**Four layers by hand**

Take one orbital per layer, on-site energy zero and real hopping t > 0. Write Gⱼ for the Green's function element between layer j and layer 0. For four layers, (z − H)G = 1 reads

zG₀ = 1 + tG₁
zG₁ = tG₀ + tG₂
zG₂ = tG₁ + tG₃
zG₃ = tG₂.

The odd layers carry no source term, so they can be solved for at once:

G₁ = (t/z)(G₀ + G₂), G₃ = (t/z)G₂.

Inserting these in the equations for layers 0 and 2 gives

(z − t²/z)G₀ = 1 + (t²/z)G₂
(z − 2t²/z)G₂ = (t²/z)G₀.

This is again a chain, with half as many members. Its hopping is t²/z. The surface member has on-site energy t²/z, because it lost one neighbour; the inner member has 2t²/z, because it lost two. This difference is why the algorithm carries both ε_s and ε.

Now eliminate layer 2. The surface energy becomes

ε_s = t²/z + (t²/z)²/(z − 2t²/z)
= (t²/z)[1 + t²/(z² − 2t²)]
= t²(z² − t²)/[z(z² − 2t²)].

Two eliminations have accounted for all four layers.

Compare this with adding layers singly. Let g_N be the surface element for N layers. A new front layer sees the old slab through t²g_N, so g_(N+1) = 1/(z − t²g_N). Hence

g₁ = 1/z
g₂ = 1/(z − t²/z) = z/(z² − t²)
g₃ = 1/[z − t²z/(z² − t²)] = (z² − t²)/[z(z² − 2t²)]
g₄ = 1/(z − t²g₃).

Since t²g₃ equals the ε_s just found, g₄ = 1/(z − ε_s). The two roads agree at four layers.

If the chain continued beyond layer 3, that layer would also couple to layer 4. Eliminating it would then produce a hopping from layer 2 to layer 4, but ε_s and ε would be unchanged. The same recursion therefore serves the half-infinite lead.

**The general step**

Let the retained layers be renumbered j = 0, 1, 2, ..., and let Gⱼ now be a matrix block. Suppose that their equations have the form

(z − ε_s)G₀ = 1 + αG₁
(z − ε)Gⱼ = βGⱼ₋₁ + αGⱼ₊₁, j ≥ 1.

This is true at the start. For odd j, multiplication by b gives

Gⱼ = b(βGⱼ₋₁ + αGⱼ₊₁).

Put j = 1 into the surface equation:

(z − ε_s − αbβ)G₀ = 1 + αbαG₂.

For an even j ≥ 2, both neighbours are odd, and

βGⱼ₋₁ = βb(βGⱼ₋₂ + αGⱼ)
αGⱼ₊₁ = αb(βGⱼ + αGⱼ₊₂).

Collecting the terms in Gⱼ on the left gives

(z − ε − βbα − αbβ)Gⱼ = βbβGⱼ₋₂ + αbαGⱼ₊₂.

The form is preserved, and the new blocks are those of the recursion. The order of the factors matters for matrices: αbβ is an excursion inwards and back, βbα an excursion towards the surface and back.

**Why step n contains 2ⁿ layers**

Set L = 2ⁿ. Each step doubles the spacing of the retained layers, so after n steps they are the original layers 0, L, 2L, .... Between neighbours lie L − 1 eliminated layers. Let S be the Green's function of such an isolated segment, with its layers labelled 1 to L − 1. Solving for the whole segment at once must give the same result as solving for its layers in turn, because both express the same unknowns through the same retained ones. For n ≥ 1 therefore

ε_s = H₀₀ + H₀₁S₁,₁H₁₀
ε = H₀₀ + H₀₁S₁,₁H₁₀ + H₁₀S_(L−1),(L−1)H₀₁
α = H₀₁S₁,(L−1)H₀₁
β = H₁₀S_(L−1),₁H₁₀.

The first line contains layer 0 and the L − 1 layers behind it, and nothing else. It is what elimination gives for an isolated slab of L layers. Hence (z − ε_s)⁻¹ = g_L with L = 2ⁿ. For n = 0 this is one bare layer.

The second line describes a layer with L − 1 layers on either side. Thus (z − ε)⁻¹ is the centre block of the Green's function of a slab of 2L − 1 layers. This also shows that the inverse b exists. A Hermitian slab has real eigenvalues E_m, and its Green's function has eigenvalues 1/(E + iη − E_m), none larger in magnitude than 1/η. A block of it has norm at most 1/η.

For matrices, plain iteration reads

g₁ = (z − H₀₀)⁻¹
g_(N+1) = (z − H₀₀ − H₀₁g_N H₁₀)⁻¹,

by the same argument as for the single orbital. A decimation step costs one inversion and six matrix products, if αb and βb are reused; a plain step costs one inversion and two products. The larger cost per step is a fixed factor, while the number of layers doubles.

**From surface block to self-energy**

Let a device with Hamiltonian H_D couple to layer 0 of the lead through a block τ. With the source in the device,

(z − H_D)G_D = 1 + τG₀, G₀ = gτ†G_D.

The second equation holds because the lead is driven only through τ†. Inserting it gives

(z − H_D − Σ)G_D = 1, Σ = τgτ†.

If the device ends in a layer like those of the lead, τ = H₀₁ and

Σ = H₀₁gH₁₀.

The Hermitian part of Σ shifts the device levels. The broadening matrix Γ = i(Σ − Σ†) describes their decay into the lead.

**How fast a slab becomes a lead**

To compare g_N with g, cut the half-infinite lead between layers N−1 and N. Let G⁽ᴺ⁾ be the Green's function of the N layers in front. Restoring the cut coupling by the Dyson equation gives

g − g_N = G⁽ᴺ⁾₀,(N−1) H₀₁ G_N,₀.

The last factor is a journey from the surface to the cut, the first a journey back. For the inward journey, the layers from j onwards are themselves a copy of the lead, driven by layer j − 1. So Gⱼ,₀ = FGⱼ₋₁,₀ with F = gH₁₀, and

G_N,₀ = Fᴺg.

For the return, assume that H is real. Then z − H is a symmetric matrix and G⁽ᴺ⁾₀,(N−1) is the transpose of G⁽ᴺ⁾_(N−1),₀. The Dyson equation for that element reads

G_(N−1),₀ = G⁽ᴺ⁾_(N−1),₀ + G⁽ᴺ⁾_(N−1),(N−1) H₀₁ G_N,₀,

and therefore

G⁽ᴺ⁾_(N−1),₀ = [1 − G⁽ᴺ⁾_(N−1),(N−1) H₀₁F] Fᴺ⁻¹g.

The bracket is bounded for fixed η. Both journeys are thus governed by powers of F. If λ is the eigenvalue of F largest in magnitude, and its mode contributes to both journeys, the error falls as |λ|²ᴺ at large N.

The eigenvalues of F are Bloch factors. To see this, write g⁻¹ = z − H₀₀ − H₀₁F and multiply g⁻¹g = 1 from the right by H₁₀:

(z − H₀₀ − H₀₁F)F = H₁₀.

Acting on an eigenvector u with Fu = λu gives

λ(z − H₀₀)u = H₁₀u + λ²H₀₁u.

This is the bulk equation for a wave λʲu. Since G_N,₀ must decay into the lead when η > 0, |λ| < 1.

Inside a band, write λ = exp(iq), where q is the wave number at energy E + iη. If q₀ is its value at η = 0 and v = dE/dq is the velocity there (ħ = 1, lengths in layers), first-order expansion gives

q = q₀ + iη/v, |λ| = exp(−η/v).

The decaying wave is the one with v > 0, which carries current into the lead. To leading order in η, the error falls by exp(−2η/v) per added layer. The physical picture is a wave damped at the rate η: it needs a time N/v to reach the cut and as long to return. The echo from the end of the slab must die out before the slab can pass for a lead. With several open channels, the fastest has the |λ| closest to one and sets the final rate.

The expansion requires v ≠ 0, which excludes band edges.

**The single-orbital chain, solved in full**

For the chain, define λ by

z = t(λ + 1/λ), |λ| < 1.

Then g = λ/t, because z − t²g = t/λ = 1/g. For N layers, let s_N = λ⁻ᴺ − λᴺ. Multiplying out shows that

(λ + 1/λ)s_(N+1) = s_(N+2) + s_N.

The solution is g_N = s_N/(t s_(N+1)). It holds for N = 1, since s₂ = (λ + 1/λ)s₁. If it holds for N, then

z − t²g_N = t[s_(N+2) + s_N − s_N]/s_(N+1) = t s_(N+2)/s_(N+1),

whose inverse is the formula for N + 1. Dividing by g = λ/t gives

g_N/g = (1 − λ²ᴺ)/(1 − λ²ᴺ⁺²)
g_N/g − 1 = −λ²ᴺ(1 − λ²)/(1 − λ²ᴺ⁺²).

When the error is small, the last denominator is close to one. With λ = exp(−κ), a relative error δ is reached at

N ≈ ln(|1 − λ²|/δ)/(2 Re κ).

Inside the band, let E = 2t cos k with 0 < k < π. From z = 2t cosh κ, the point κ = ik belongs to η = 0. A small iη changes κ by iη/(2t sinh ik) = η/(2t sin k). So

κ ≈ ik + η/v, v = 2t sin k, |1 − λ²| ≈ 2 sin k,

where v is the speed, and

N ≈ (v/2η) ln(2 sin k/δ).

This is the 1/η law. The logarithm of N to base two is log₂(1/η) plus a constant fixed by v, k and δ.

The renormalised hopping shows the doubling directly. Suppose that z − ε = 2α cosh θ, as is true at the start with θ = κ. One step gives

α′ = α²/(z − ε) = α/(2 cosh θ)
z − ε′ = 2α cosh θ − α/cosh θ = (α/cosh θ)(2cosh²θ − 1) = 2α′ cosh 2θ.

Each step doubles θ. Since 2 cosh θ = sinh 2θ/sinh θ, the successive factors telescope to

αₙ = t sinh κ/sinh(2ⁿκ).

Once 2ⁿη/v is large, |αₙ| is proportional to exp(−2ⁿη/v), and every further step doubles the exponent.

Before that, α need not shrink. For t = 0.1 hartree, E = 0.05 hartree and η = 0.001 hartree, |αₙ| is 0.100 hartree at n = 0 and 0.123 hartree at n = 4. There 2ⁿη/v is only about 0.08, so |sinh(2ⁿκ)| is nearly |sin(2ⁿk)|, which here is smaller than sin k. Later values are 0.049 at n = 8, 9.8 × 10⁻⁴ at n = 10 and 1.3 × 10⁻¹⁰ at n = 12, all in hartree.

**Counting layers and steps**

Keep t = 0.1 hartree and E = 0.05 hartree, and ask for a relative error δ = 10⁻⁶ in g at the given η. Then cos k = 0.25, k = 1.318 and v = 0.19365 hartree·layer. For η = 0.001 hartree,

N ≈ [0.19365/(2 × 0.001)] ln(1.9365 × 10⁶)
≈ 96.82 × 14.476 ≈ 1402.

Plain iteration indeed needs 1402 layers. Because 2¹⁰ = 1024 is too few and 2¹¹ = 2048 is enough, decimation needs 11 steps. Other values of η give:

η = 10⁻² hartree: 140 layers, 8 steps
η = 10⁻⁴ hartree: 14017 layers, 14 steps
η = 10⁻⁵ hartree: 140167 layers, 18 steps
η = 10⁻⁶ hartree: 1401670 layers, 21 steps.

From the first to the last line η falls by 10⁴. The layers grow by the same factor, while the steps grow by 13, against log₂10⁴ = 13.29; steps are whole numbers.

At the upper band edge, E = 2t = 0.2 hartree, the velocity vanishes. Expanding 2t cosh κ = 2t + iη for small κ gives tκ² ≈ iη, so

κ ≈ (iη/t)^(1/2), Re κ ≈ [η/(2t)]^(1/2), |1 − λ²| ≈ 2|κ|.

Then N ≈ ln(2|κ|/δ)/(2 Re κ), which grows as η^(−1/2) apart from the logarithm. For η = 10⁻⁶ hartree, |κ| = 0.003162 and Re κ = 0.002236, so N ≈ 8.752/0.004472 ≈ 1957. The count is 1957 layers, or 11 steps. At η = 10⁻⁴ hartree it is 247 layers, or 8 steps.

Outside the band, at E = 0.25 hartree, cosh κ = 1.25 and λ = 1/2 as η → 0. The estimate N ≈ ln(0.75 × 10⁶)/(2 ln 2) ≈ 9.8 means 10 layers. The count is 10 layers and 4 steps at both η = 10⁻⁴ and η = 10⁻⁶ hartree. There is no travelling wave whose echo has to be damped.

**What η does to the answer**

Convergence in n gives the self-energy at the chosen η, not its limit η → 0. For the chain Σ = t²g = tλ, and inside the band

Σ → t exp(−ik) = t cos k − it sin k = 0.0250 − 0.0968i hartree.

The broadening is Γ = −2 Im Σ = 2t sin k = 0.1936 hartree, or 5.269 eV.

At finite η, κ is larger by η/v, so Σ changes by about −Ση/v. Its magnitude is tη/v = 0.516η. The computed shifts are 5.2 × 10⁻⁴ hartree at η = 10⁻³ hartree and 5.2 × 10⁻⁷ hartree at η = 10⁻⁶ hartree. More steps do not remove this bias; a smaller η does, and with decimation a tenfold reduction costs three or four steps here.

Setting η = 0 inside the band is not the end of this road. Then λ = exp(−ik), and g_N = sin(Nk)/[t sin((N+1)k)] is real for every N where it is finite. It cannot converge to a complex g. A finite slab has discrete levels and no decay. The limit N → ∞ must be taken first, and η → 0 afterwards.

**A stopping rule with a guarantee**

In practice g is unknown, so the error must be judged from α and β. After n steps, the retained layers beyond the surface are driven by βG₀. Their first member responds as G₁ = XβG₀, where X is a diagonal block of the Green's function of the lead without layer 0. Inserting this in the surface equation gives

g⁻¹ = z − ε_s − αXβ.

Since ‖X‖ ≤ 1/η, the error of the inverse surface block obeys

‖g⁻¹ − (z − ε_s)‖ ≤ ‖α‖‖β‖/η.

One stops when the right-hand side is below a chosen energy. This bounds the truncation error, not rounding. To pass to g itself, use g − g_L = g_L(g_L⁻¹ − g⁻¹)g: the error of g is at most ‖g_L‖‖g‖ times the bound.

**Two orbitals per layer**

A matrix example, in hartree, is

H₀₀ = [[0, 0.03], [0.03, 0.02]]
H₀₁ = [[0.10, 0.02], [0.01, 0.06]].

At E = 0.05 hartree two channels are open, with speeds 0.10185 and 0.17741 hartree·layer. For η = 0.001 hartree the faster one predicts an error decay of 2 × 0.001/0.17741 = 0.01127 per layer in the exponent. The decay measured between 1000 and 2000 layers is 0.01128. The slower channel would have given 0.0196.

With the stopping bound set to 10⁻¹⁰ hartree, decimation takes 8, 12, 15, 19 and 22 steps for η = 10⁻², 10⁻³, 10⁻⁴, 10⁻⁵ and 10⁻⁶ hartree. The increase is 14. The bound itself contains 1/η, so α and β must become smaller as η falls; this adds a slowly growing term of the form log₂ ln(1/η) to the step count. The rule is also cautious: at η = 0.001 hartree, over steps 0 to 10, the true error was at most 0.009 of the bound.

At η = 10⁻⁶ hartree the self-energy, in hartree, is

Σ₁₁ = 0.0232 − 0.0935i
Σ₁₂ = Σ₂₁ = −0.0150 − 0.0201i
Σ₂₂ = 0.0161 − 0.0561i.

It is symmetric because H is real. The eigenvalues of Γ are 0.0946 and 0.2046 hartree, both positive. They cannot be negative, because i(G − G†) = 2ηGG† for G = (z − H)⁻¹, so i(g − g†) and Γ = H₀₁ i(g − g†) H₁₀ have no negative eigenvalue; both stay finite at small η here because two channels are open and H₀₁ is invertible. An independent construction of g from the decaying Bloch waves gives the same Σ to a relative deviation of 4 × 10⁻¹³. The accompanying numerical check also compares ε_s, ε, α and β with direct inversion of finite slabs of this lead.

Output of the numerical check

Only the program's output is given here, without the listing.

```
Chain: t = 0.1 hartree, on-site 0, relative tolerance 1e-06
Band energy E = 0.05 hartree, k = 1.31812 rad per layer
Band velocity v = 0.19365 hartree*layer (hbar = 1)
eta (hartree) | plain layers | predicted | steps | bias (hartree)
  1e-02 | 140 | 140.2 | 8 | 5.03e-03
  1e-03 | 1402 | 1401.7 | 11 | 5.15e-04
  1e-04 | 14017 | 14016.7 | 14 | 5.16e-05
  1e-05 | 140167 | 140167.0 | 18 | 5.16e-06
  1e-06 | 1401670 | 1401670.3 | 21 | 5.16e-07
Extra steps from first to last eta: 13
log2 of that eta ratio: 13.29
Chain sigma, eta -> 0: 0.025000-0.096825j hartree
Chain sigma, eta = 1e-6: 0.025000-0.096824j hartree
Chain broadening: 0.193648 hartree
Chain broadening: 5.2694 eV
|alpha_n| in hartree at eta = 0.001 hartree:
  n = 0: 1.000e-01
  n = 4: 1.228e-01
  n = 8: 4.867e-02
  n = 10: 9.784e-04
  n = 12: 1.262e-10
Edge E = 0.2 hartree: eta | layers | predicted | steps
  1e-04 | 247 | 247.2 | 8
  1e-06 | 1957 | 1957.1 | 11
Gap E = 0.25 hartree: eta | layers | steps
  1e-04 | 10 | 4
  1e-06 | 10 | 4
Two-orbital H00 (hartree): [[0.0, 0.03], [0.03, 0.02]]
Two-orbital H01 (hartree): [[0.1, 0.02], [0.01, 0.06]]
Max relative deviation, decimation vs slab: 2.3e-13
Max relative deviation, decimation vs plain: 3.6e-13
Largest true error / error bound: 0.009
Channel speeds: 0.10185, 0.17741 hartree*layer
Error decay at eta = 0.001: 0.011275 per layer
Predicted from fastest channel: 0.011273 per layer
Stopping bound: 1e-10 hartree
Two-orbital steps for the five eta values: [8, 12, 15, 19, 22]
Two-orbital sigma at eta = 1e-6 (hartree):
  0.023204-0.093505j  -0.015000-0.020148j
  -0.015000-0.020148j  0.016077-0.056103j
Its relative deviation from mode solution: 3.6e-13
Broadening eigenvalues: 0.094629, 0.204587 hartree
success
```
